# Natural length of a symmetric double-gate transistor derived in two ways: verification in Python

```python
# Natural length of a symmetric double-gate transistor.
# Result under test: a parabolic transverse potential, with Poisson's equation
# imposed on the mid-plane, gives
#   lambda_c^2 = eps_s*t/(2*C) + t^2/8,   C = eps_ox/t_ox per gate.
# Surface and body-average versions replace t^2/8 by 0 and t^2/12.
# t: body thickness, t_ox: dielectric thickness, eps: relative permittivities,
# phi_G: gate voltage less flat band, relative to the source end of the body.
# Lengths in nm, potentials in V, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import splu, spsolve

q, eps0, hbar, m0 = const.e, const.epsilon_0, const.hbar, const.m_e


def parabola_length(t, t_ox, eps_s, eps_ox, share):
    """share = 1/8 mid-plane, 1/12 body average, 0 surface."""
    return np.sqrt(eps_s * t * t_ox / (2 * eps_ox) + share * t**2)


def capacitive_length(t, t_ox, eps_s, eps_ox):
    """Exact fundamental mode, dielectric field purely transverse."""
    beta = eps_ox * t / (2 * eps_s * t_ox)
    u = brentq(lambda v: v * np.sin(v) - beta * np.cos(v), 0, np.pi / 2)
    return t / (2 * u)


def full_length(t, t_ox, eps_s, eps_ox):
    """Exact fundamental mode, lateral dielectric field included."""
    top = min(np.pi / t, np.pi / (2 * t_ox))
    k = brentq(lambda p: eps_s * np.sin(p * t / 2) * np.sin(p * t_ox)
               - eps_ox * np.cos(p * t / 2) * np.cos(p * t_ox), 0, top)
    return 1 / k


def transverse(t, t_ox, eps_s, eps_ox, lateral, n_body, n_ox):
    """Finite volumes from mid-plane to gate; lateral = 0 or 1 switches the
    lateral field in the dielectric."""
    width = np.r_[np.full(n_body, t / 2 / n_body), np.full(n_ox, t_ox / n_ox)]
    body = np.r_[np.ones(n_body), np.zeros(n_ox)]
    eps = np.where(body > 0, eps_s, eps_ox)
    eps_lat = np.where(body > 0, eps_s, lateral * eps_ox)
    n = n_body + n_ox
    stiff = np.zeros((n + 1, n + 1))
    mass, charge = np.zeros(n + 1), np.zeros(n + 1)
    for j in range(n):
        g = eps[j] / width[j]
        stiff[j:j + 2, j:j + 2] += g * np.array([[1, -1], [-1, 1]])
        mass[j:j + 2] += eps_lat[j] * width[j] / 2
        charge[j:j + 2] += body[j] * width[j] / 2
    y = np.r_[0, np.cumsum(width)]
    return stiff[:n, :n], stiff[:n, n], mass[:n], charge[:n], y[:n]


def grid_length(t, t_ox, eps_s, eps_ox, lateral):
    K, _, M, _, _ = transverse(t, t_ox, eps_s, eps_ox, lateral, 80, 80)
    return np.sqrt(eigh(np.diag(M), K, eigvals_only=True)[-1])


# --- Transverse tests on several geometries
for geo in [(3, 3, 9, 20), (8, 1, 11.7, 3.9), (2, 5, 9, 20), (10, 0.5, 9, 25)]:
    t, t_ox, e_s, e_ox = geo
    assert abs(grid_length(*geo, 0) / capacitive_length(*geo) - 1) < 1e-3
    assert abs(grid_length(*geo, 1) / full_length(*geo) - 1) < 1e-3
    # long channel: unit charge, grounded gates, potential*eps_s = lambda^2
    K, _, _, w, _ = transverse(*geo, 0, 80, 80)
    slab = np.linalg.solve(K, w) * e_s
    average = np.sum(w * slab) / np.sum(w)
    for value, share in [(slab[0], 1 / 8), (slab[80], 0), (average, 1 / 12)]:
        assert abs(value / parabola_length(*geo, share)**2 - 1) < 1e-3

# --- Bracketing of the exact mode, and the strong-dielectric limits
ratio_c, ratio_m = [], []
for strength in np.logspace(-2, 4, 61):
    geo = (1.0, 1.0, 1.0, 2 * strength)
    exact = capacitive_length(*geo)
    ratio_c.append(parabola_length(*geo, 1 / 8) / exact)
    ratio_m.append(parabola_length(*geo, 1 / 12) / exact)
ratio_c, ratio_m = np.array(ratio_c), np.array(ratio_m)
assert np.all(ratio_c > 1) and np.all(ratio_m < 1)
assert np.all(np.diff(ratio_c) > -1e-9) and np.all(np.diff(ratio_m) < 1e-9)
assert abs(ratio_c[-1] - np.pi / np.sqrt(8)) < 1e-3
assert abs(ratio_m[-1] - np.pi / np.sqrt(12)) < 1e-3


# --- Three-term expansion: its error must vanish linearly in eps_ox/eps_s
def three_term_sq(t, t_ox, eps_s, eps_ox):
    return eps_s * t * t_ox / (2 * eps_ox) + t**2 / 12 + t_ox**2 / 3


gaps = [abs(full_length(6, 1, 1, r)**2 - three_term_sq(6, 1, 1, r))
        for r in (0.01, 0.005)]
assert gaps[0] < 0.02 and 1.8 < gaps[0] / gaps[1] < 2.2

# --- Worked example: In2O3 film, HfO2 gates, rough typical parameters
t, t_ox, eps_s, eps_ox, L = 3.0, 3.0, 9.0, 20.0, 12.0
N_D_cm3, phi_G, V_DS, V_low = 5e18, -0.6, 0.5, 0.05
T_room, T_hot = 300.0, 358.0
mass_rel, E_F, gap = 0.2, 0.10, 2.7
gate_barrier, mass_ox, breakdown = 2.5, 0.15, 5.0
geo = (t, t_ox, eps_s, eps_ox)
N_D = N_D_cm3 * 1e-21                      # per nm^3
source_term = q / eps0 * 1e9 * N_D         # rho/eps0 in V/nm^2
lam_c = parabola_length(*geo, 1 / 8)
lam_m = parabola_length(*geo, 1 / 12)
lam_s = parabola_length(*geo, 0)
lam_cap, lam_full = capacitive_length(*geo), full_length(*geo)


def channel_minimum(lam, gate, drain):
    """Minimum mid-plane potential, rise above long channel, gate efficiency."""
    long_value = gate + source_term * lam_c**2 / eps_s
    S, D = -long_value, drain - long_value
    c = np.cosh(L / lam)
    rise = np.sqrt(2 * S * D * c - S**2 - D**2) / np.sinh(L / lam)
    return long_value + rise, rise, 1 - (S + D) / (rise * (1 + c))


def ode_minimum(gate, drain, n=3000):
    h = L / n
    A = diags([1 / h**2, -2 / h**2 - 1 / lam_c**2, 1 / h**2], [-1, 0, 1],
              shape=(n - 1, n - 1), format="csc")
    b = np.full(n - 1, -gate / lam_c**2 - source_term / eps_s)
    b[-1] -= drain / h**2
    return spsolve(A, b).min()


phi_min, rise, eff = channel_minimum(lam_c, phi_G, V_DS)
assert abs(ode_minimum(phi_G, V_DS) - phi_min) < 1e-5
step = 0.005
eff_ode = (ode_minimum(phi_G + step, V_DS)
           - ode_minimum(phi_G - step, V_DS)) / (2 * step)
assert abs(eff_ode - eff) < 1e-3


# --- Two-dimensional Poisson solution by superposition of three responses
def mid_plane_responses(lateral, h=0.05):
    K, Kg, M, w, y = transverse(*geo, lateral, round(t / 2 / h), round(t_ox / h))
    nx, n = round(L / h) - 1, len(M)
    Tx = diags([-1, 2, -1], [-1, 0, 1], shape=(nx, nx)) / h**2
    A = kron(Tx, diags(M)) + kron(identity(nx), csc_matrix(K))
    solver = splu(csc_matrix(A))
    toward_gate = np.clip((y - t / 2) / t_ox, 0, None)
    gate = np.tile(-Kg, (nx, 1))
    gate[0] += M * toward_gate / h**2
    gate[-1] += M * toward_gate / h**2
    drain = np.zeros((nx, n))
    drain[-1] = M * (1 - toward_gate) / h**2
    charge = np.tile(w, (nx, 1))
    out = []
    for rhs, end in [(gate, 0.0), (drain, 1.0), (charge, 0.0)]:
        line = solver.solve(rhs.ravel()).reshape(nx, n)[:, 0]
        out.append(np.r_[0.0, line, end])
    return np.linspace(0, L, nx + 2), out


def decay_length(x, response):
    i, d = np.argmin(abs(x - 4.0)), 40
    c = (response[i + d] + response[i - d]) / (2 * response[i])
    return (x[i + d] - x[i]) / np.arccosh(c)


def profile(resp, gate, drain):
    return gate * resp[0] + drain * resp[1] + source_term * resp[2]


def device_numbers(resp):
    low = profile(resp, phi_G, V_DS).min()
    e = (profile(resp, phi_G + 0.01, V_DS).min()
         - profile(resp, phi_G - 0.01, V_DS).min()) / 0.02
    dibl = (low - profile(resp, phi_G, V_low).min()) / (V_DS - V_low)
    return low, e, dibl


x, resp_cap = mid_plane_responses(0)
_, resp_full = mid_plane_responses(1)
decay_cap, decay_full = decay_length(x, resp_cap[1]), decay_length(x, resp_full[1])
assert abs(decay_cap / lam_cap - 1) < 3e-3
assert abs(decay_full / lam_full - 1) < 3e-3
min_cap, eff_cap, dibl_cap = device_numbers(resp_cap)
min_full, eff_full, dibl_full = device_numbers(resp_full)
phi_long = phi_min - rise
# the parabola is approximate: its rise may be off by about a tenth here
assert abs(rise / (min_cap - phi_long) - 1) < 0.12
assert abs(eff - eff_cap) < 0.02
# with end faces linear in potential from body to gate, the lateral dielectric
# field clearly weakens the gate control; how much depends on that end potential
assert min_full - phi_long > 1.5 * (min_cap - phi_long)
min_fix, rise_fix, eff_fix = channel_minimum(lam_full, phi_G, V_DS)
assert abs(rise_fix / (min_full - phi_long) - 1) < 0.15
dibl = (phi_min - channel_minimum(lam_c, phi_G, V_low)[0]) / (V_DS - V_low)

# --- Equal capacitance with SiO2
t_sio2 = t_ox * 3.9 / eps_ox
lam_sio2 = full_length(t, t_sio2, eps_s, 3.9)
assert abs(grid_length(t, t_sio2, eps_s, 3.9, 1) / lam_sio2 - 1) < 1e-3
assert lam_sio2 < lam_full

# --- Size of neglected effects, on the full two-dimensional barrier
kT = const.k * T_room / q
wave = np.sqrt(2 * m0 * q) / hbar * 1e-9            # 1/(nm sqrt(eV))
confinement = (np.pi / t)**2 / (wave**2 * mass_rel)
dos = mass_rel * m0 * q / (np.pi * hbar**2) * 1e-4  # per cm^2 per eV
n_source = dos * kT * np.log1p(np.exp(E_F / kT))
barrier = -min_full
n_top = dos * kT * np.log1p(np.exp((E_F - barrier) / kT))
band = -profile(resp_full, phi_G, V_DS)
energies = np.linspace(0, barrier, 1501)
action = np.array([np.sum(np.sqrt(np.clip(band - E, 0, None))) for E in energies])
action *= wave * np.sqrt(mass_rel) * (x[1] - x[0])
flow = 1 / (1 + np.exp(2 * action)) / (1 + np.exp((energies - E_F) / kT))
tunnel = np.sum((flow[1:] + flow[:-1]) / 2) * (energies[1] - energies[0])
tunnel_ratio = tunnel / (kT * np.log1p(np.exp((E_F - barrier) / kT)))
drop = V_DS - phi_G
field = drop / t_ox
gate_exponent = (4 / 3 * wave * np.sqrt(mass_ox) / field
                 * (gate_barrier**1.5 - (gate_barrier - drop)**1.5))


def swing(efficiency, T):
    return np.log(10) * const.k * T / q / efficiency * 1e3


print(f"body t = {t} nm, dielectric t_ox = {t_ox} nm, gate length L = {L} nm")
print(f"relative permittivity: body {eps_s}, dielectric {eps_ox}")
print(f"donors = {N_D_cm3:.1e} cm^-3, phi_G = {phi_G} V, V_DS = {V_DS} V")
print(f"capacitance per gate = {eps_ox*eps0/(t_ox*1e-9)*100:.2f} uF/cm2")
print(f"eps_s t/(2C) = {lam_s**2:.3f} nm2, t^2/8 = {t**2/8:.3f} nm2")
print(f"t^2/12 = {t**2/12:.3f} nm2, t_ox^2/3 = {t_ox**2/3:.3f} nm2")
print(f"lambda mid-plane parabola = {lam_c:.3f} nm")
print(f"lambda body-average parabola = {lam_m:.3f} nm")
print(f"lambda surface parabola = {lam_s:.3f} nm")
print(f"lambda exact mode, capacitive dielectric = {lam_cap:.3f} nm")
print(f"  same from 2D Poisson decay = {decay_cap:.3f} nm")
print(f"lambda exact mode, lateral field included = {lam_full:.3f} nm")
print(f"  same from 2D Poisson decay = {decay_full:.3f} nm")
print(f"  three-term estimate = {np.sqrt(three_term_sq(*geo)):.3f} nm")
print(f"largest ratio mid-plane/exact = {ratio_c[-1]:.4f}")
print(f"smallest ratio average/exact = {ratio_m[-1]:.4f}")
print("t (nm): lambda mid-plane, exact capacitive, exact full (nm)")
for tb in (2.0, 3.0, 5.0, 8.0):
    g = (tb, t_ox, eps_s, eps_ox)
    print(f"  {tb:.0f}: {parabola_length(*g, 1/8):.3f}, "
          f"{capacitive_length(*g):.3f}, {full_length(*g):.3f}")
print(f"SiO2 of equal capacitance: thickness = {t_sio2:.3f} nm")
print(f"  its full lambda = {lam_sio2:.3f} nm")
print(f"long-channel mid-plane potential = {phi_long:.4f} V")
print(f"L/lambda mid-plane = {L/lam_c:.3f}, with full lambda = {L/lam_full:.3f}")
print("model: minimum potential (V), rise (mV), gate efficiency")
print(f"  parabola formula: {phi_min:.4f}, {rise*1e3:.1f}, {eff:.4f}")
print(f"  2D capacitive: {min_cap:.4f}, {(min_cap-phi_long)*1e3:.1f}, {eff_cap:.4f}")
print(f"  2D full: {min_full:.4f}, {(min_full-phi_long)*1e3:.1f}, {eff_full:.4f}")
print(f"  formula, full lambda: {min_fix:.4f}, {rise_fix*1e3:.1f}, {eff_fix:.4f}")
print(f"DIBL (V_DS {V_low} to {V_DS} V): parabola {dibl*1e3:.1f} mV/V")
print(f"  2D capacitive {dibl_cap*1e3:.1f}, 2D full {dibl_full*1e3:.1f} mV/V")
print(f"swing {T_room:.0f} K: parabola {swing(eff, T_room):.1f}, "
      f"2D full {swing(eff_full, T_room):.1f} mV/decade")
print(f"swing {T_hot:.0f} K: parabola {swing(eff, T_hot):.1f}, "
      f"2D full {swing(eff_full, T_hot):.1f} mV/decade")
print(f"rough inputs: mass {mass_rel} m0, source E_F {E_F} eV, gap {gap} eV")
print(f"confinement energy, hard walls = {confinement:.3f} eV")
print(f"spacing to second subband = {3*confinement:.3f} eV")
print(f"source sheet density = {n_source:.2e} cm^-2")
print(f"barrier-top sheet density = {n_top:.2e} cm^-2")
print(f"donor sheet density = {N_D_cm3*t*1e-7:.2e} cm^-2")
print(f"source-drain tunnelling/thermionic (WKB) = {tunnel_ratio:.2f}")
print(f"drain-end dielectric field, transverse part only = {field*10:.2f} MV/cm")
print(f"rough breakdown field = {breakdown} MV/cm")
print(f"rough gate barrier {gate_barrier} eV, dielectric mass {mass_ox} m0")
print(f"gate tunnelling probability (WKB) = {np.exp(-gate_exponent):.1e}")
print(f"largest band bending along body = {V_DS-min_full:.3f} eV")
print("done: every assertion held")
```

Output:

```
body t = 3.0 nm, dielectric t_ox = 3.0 nm, gate length L = 12.0 nm
relative permittivity: body 9.0, dielectric 20.0
donors = 5.0e+18 cm^-3, phi_G = -0.6 V, V_DS = 0.5 V
capacitance per gate = 5.90 uF/cm2
eps_s t/(2C) = 2.025 nm2, t^2/8 = 1.125 nm2
t^2/12 = 0.750 nm2, t_ox^2/3 = 3.000 nm2
lambda mid-plane parabola = 1.775 nm
lambda body-average parabola = 1.666 nm
lambda surface parabola = 1.423 nm
lambda exact mode, capacitive dielectric = 1.679 nm
  same from 2D Poisson decay = 1.679 nm
lambda exact mode, lateral field included = 2.390 nm
  same from 2D Poisson decay = 2.390 nm
  three-term estimate = 2.403 nm
largest ratio mid-plane/exact = 1.1107
smallest ratio average/exact = 0.9069
t (nm): lambda mid-plane, exact capacitive, exact full (nm)
  2: 1.360, 1.303, 2.213
  3: 1.775, 1.679, 2.390
  5: 2.550, 2.373, 2.816
  8: 3.661, 3.364, 3.600
SiO2 of equal capacitance: thickness = 0.585 nm
  its full lambda = 1.703 nm
long-channel mid-plane potential = -0.5683 V
L/lambda mid-plane = 6.761, with full lambda = 5.021
model: minimum potential (V), rise (mV), gate efficiency
  parabola formula: -0.5154, 53.0, 0.9286
  2D capacitive: -0.5189, 49.5, 0.9335
  2D full: -0.4310, 137.3, 0.8168
  formula, full lambda: -0.4427, 125.6, 0.8303
DIBL (V_DS 0.05 to 0.5 V): parabola 28.1 mV/V
  2D capacitive 26.2, 2D full 72.0 mV/V
swing 300 K: parabola 64.1, 2D full 72.9 mV/decade
swing 358 K: parabola 76.5, 2D full 87.0 mV/decade
rough inputs: mass 0.2 m0, source E_F 0.1 eV, gap 2.7 eV
confinement energy, hard walls = 0.209 eV
spacing to second subband = 0.627 eV
source sheet density = 8.40e+12 cm^-2
barrier-top sheet density = 5.93e+06 cm^-2
donor sheet density = 1.50e+12 cm^-2
source-drain tunnelling/thermionic (WKB) = 1.28
drain-end dielectric field, transverse part only = 3.67 MV/cm
rough breakdown field = 5.0 MV/cm
rough gate barrier 2.5 eV, dielectric mass 0.15 m0
gate tunnelling probability (WKB) = 6.4e-08
largest band bending along body = 0.931 eV
done: every assertion held
```
